# Two Current Levels Do Not Prove a Two-State Trap

**Q.** I have a drain-current record from a small transistor. The current jumps at random between two levels, so one oxide trap is being charged and discharged. Two levels mean two states. Each state has a constant exit rate, so the dwell times in each level are exponential, and the inverse of the mean dwell time is the rate. What could be wrong with that?

**A.** The step from levels to states. Let $S(t)$ be the probability that a stay in the high level, begun at $t=0$, is still going on at time $t$. If that level consists of one state with exit rate $c$, then $dS/dt=-cS$ and $S=\exp(-ct)$. But the current reports the charge of the defect. It need not report the arrangement of its atoms. If two arrangements carry the same charge and give the same current, the high level contains two states, and the exit rate can depend on which one is occupied.

**Q.** Give me the smallest such defect.

**A.** Take an electron trap with three states. In C it holds an extra electron, which repels the channel electrons, so the current is low. In N and M it is neutral, with different atomic arrangements, and the current is high and equal in both. The connections form a chain,

$$\mathrm{C}\leftrightarrow \mathrm{N}\leftrightarrow \mathrm{M}.$$

The rates are $c$ for N→C (capture), $e$ for C→N (emission), $a$ for N→M and $b$ for M→N. All four are positive and constant, which means fixed bias and temperature. I also assume that every current jump is detected.

**Q.** And the dwell time in the high level?

**A.** A high dwell begins when the electron is emitted, so it always begins in N. Let $n(t)$ and $m(t)$ be the probabilities that the dwell is still going on with the defect in N or in M. Then

$$\dot n=-(a+c)\,n+b\,m,\qquad \dot m=a\,n-b\,m,\qquad n(0)=1,\quad m(0)=0,$$

and $S=n+m$. Nothing flows back from C, because reaching C ends the dwell. A solution proportional to $\exp(-\lambda t)$ requires $(a+c-\lambda)(b-\lambda)-ab=0$, or

$$P(\lambda)\equiv\lambda^2-(a+b+c)\lambda+bc=0 .$$

Its discriminant is $(a+b+c)^2-4bc=(a+c-b)^2+4ab>0$, so the roots are real and different. Their sum $a+b+c$ and product $bc$ are positive, so both are positive. Call them $\lambda_f>\lambda_s$. Therefore

$$S(t)=w_f\exp(-\lambda_f t)+w_s\exp(-\lambda_s t).$$

Two initial conditions fix the weights. First, $S(0)=1$ gives $w_f+w_s=1$. Second, adding the rate equations gives $\dot S=-c\,n$, so $\dot S(0)=-c$ and $w_f\lambda_f+w_s\lambda_s=c$. Solving the pair,

$$w_f=\frac{c-\lambda_s}{\lambda_f-\lambda_s},\qquad w_s=\frac{\lambda_f-c}{\lambda_f-\lambda_s}.$$

**Q.** One of those weights might vanish, and then I would have my single exponential back.

**A.** Put $\lambda=c$ into the polynomial: $P(c)=c^2-(a+b+c)c+bc=-ac<0$. An upward parabola is negative only between its roots, so $\lambda_s<c<\lambda_f$. Both weights are positive, and the dwell time is biexponential for any positive $a$, $b$ and $c$.

A weight can still be too small to see. Suppose the rearrangement is much faster than capture, $a+b\gg c$. Then $\lambda_f\to a+b$ and $\lambda_s=bc/\lambda_f\to bc/(a+b)$, so

$$w_f\to\frac{c-bc/(a+b)}{a+b}=\frac{ac}{(a+b)^2}\ll1 .$$

N and M are then in equilibrium throughout the dwell. Capture sees the fraction $b/(a+b)$ of time spent in N, and one exponential remains for practical purposes.

In another limit M is a long-lived side state, $b\ll a+c$. Then $\lambda_f\to a+c$, $\lambda_s\to bc/(a+c)$ and $w_s\to a/(a+c)$. The slow weight becomes the chance that a stay in N ends in M instead of C.

**Q.** The signal still jumps between two levels at random. Why not call it a two-state Markov process with an unusual dwell distribution?

**A.** Because in a two-state Markov process the chance of a jump cannot depend on how long the present level has lasted. Here it does. The exit rate at age $t$ is

$$h(t)=-\frac{\dot S}{S}=\frac{w_f\lambda_f\exp(-\lambda_f t)+w_s\lambda_s\exp(-\lambda_s t)}{w_f\exp(-\lambda_f t)+w_s\exp(-\lambda_s t)} .$$

This is an average $\langle\lambda\rangle$ of the two decay rates, with weights that change with age. Differentiating the quotient gives $\dot h=-\langle\lambda^2\rangle+\langle\lambda\rangle^2$, which is minus a variance and hence negative. The exit rate falls from $c$ to $\lambda_s$: the longer the level has lasted, the more likely the defect is in M, which has no exit of its own to C.

The full process on C, N and M is Markov. What loses that property is the record that merges N with M. Successive high dwells are nevertheless independent, since each one starts afresh in N. Looking for correlations between them would not expose the hidden state.

**Q.** What do the mean and the spread look like?

**A.** The mean is $\int_0^\infty S\,dt=w_f/\lambda_f+w_s/\lambda_s$. Inserting the weights,

$$\tau_H=\frac{(c-\lambda_s)\lambda_s+(\lambda_f-c)\lambda_f}{\lambda_f\lambda_s(\lambda_f-\lambda_s)}=\frac{\lambda_f+\lambda_s-c}{\lambda_f\lambda_s}=\frac{a+b}{bc}.$$

The mean square is $2\int_0^\infty tS\,dt=2(w_f/\lambda_f^2+w_s/\lambda_s^2)$. The same substitution gives

$$\langle t^2\rangle=\frac{2[\lambda_f^2+\lambda_f\lambda_s+\lambda_s^2-c(\lambda_f+\lambda_s)]}{(\lambda_f\lambda_s)^2}=\frac{2[(a+b)^2+ac]}{(bc)^2}.$$

The last step uses $\lambda_f^2+\lambda_f\lambda_s+\lambda_s^2=(a+b+c)^2-bc$. The squared coefficient of variation, the variance over the squared mean, is then

$$\mathrm{CV}^2=\frac{\langle t^2\rangle}{\tau_H^2}-1=1+\frac{2ac}{(a+b)^2}.$$

A single exponential has $\mathrm{CV}^2=1$.

**Q.** Put in numbers for a transistor.

**A.** Take an electron trap in an SiO2 gate oxide at 300 K, where $k_BT=25.85$ meV. Let $c=200$ /s and $e=100$ /s. The rearrangement barriers are 0.70 eV for N→M and 0.76 eV for M→N, with attempt rate $10^{13}$ /s:

$$a=10^{13}\exp(-0.70/0.025852)=17.40\ \text{/s},\qquad b=1.708\ \text{/s}.$$

The sum of the decay rates is 219.11 /s and their product is 341.7 /s². The roots are $\lambda_f=217.54$ /s and $\lambda_s=341.7/217.54=1.571$ /s, or decay times of 4.60 ms and 637 ms. The slow weight is

$$w_s=\frac{217.54-200}{217.54-1.57}=0.081,$$

and the fast one is 0.919. This is the side-state limit: $a/(a+c)=0.080$ is close to $w_s$. The slow time exceeds the mean stay in M, 585 ms, because a defect that returns to N has an 8 % chance of going back to M before capture.

The mean dwell is $19.11/341.7$ s $=55.9$ ms, and $\mathrm{CV}^2=1+2(17.40)(200)/(19.11)^2=20.1$. The record would show bursts of rapid switching separated by long quiet periods at high current.

**Q.** If I fit one exponential with that mean, how badly do I do?

**A.** With the mean held at 55.9 ms, your fit puts 84 % of dwells above 10 ms. The three-state defect puts 18 % there. Above 300 ms the order reverses: 0.5 % in your fit and 5.1 % in the defect. I also simulated the chain and read the dwells from the current level alone. Among 184,127 high dwells, 18.6 % exceeded 10 ms and 5.0 % exceeded 300 ms.

The loss of the Markov property is as plain. A new high dwell ends within 5 ms with probability 61 %. One that has already lasted 50 ms ends within the next 5 ms with probability 0.8 %.

**Q.** And the rate and trap energy I would report?

**A.** Your capture rate would be $1/\tau_H=17.9$ /s, too small by the factor $c\tau_H=1+a/b=11.2$. The trap level suffers as well. The ratio of time spent high to time spent low is

$$\frac{\tau_H}{1/e}=\frac{e}{c}\left(1+\frac ab\right),$$

whereas the N–C pair alone would give $e/c$. Reading an energy from the logarithm of this ratio shifts the level by $k_BT\ln(1+a/b)=62$ meV. The measured ratio does give the free-energy difference between C and the two neutral states taken together. The mistake is to assign it to N alone.

**Q.** You forbade M from capturing an electron directly. Does the result depend on that?

**A.** It changes the condition. Let N and M have exit rates $e_N$ and $e_M$ to C, not both zero. If they are equal, $\dot S=-e_Nn-e_Mm=-e_NS$, and the dwell is a single exponential although two states are present. So one exponential does not prove one state either.

Now let the exit rates differ. I assume that all states are connected and that detailed balance holds, as it does in thermal equilibrium. With equilibrium occupations $\pi_i$, this means $\pi_Na=\pi_Mb$, and the flow from C into state $i$ equals $\pi_ie_i$. A dwell therefore starts in state $i$ with probability $\pi_ie_i/J$, where $J=\pi_Ne_N+\pi_Me_M$. Let $H$ contain the rates within the high level, rows labelling the starting state:

$$H=\begin{pmatrix}-(a+e_N)&a\\ b&-(b+e_M)\end{pmatrix}.$$

Let $r=(e_N,e_M)^T$, $D=\mathrm{diag}(\sqrt{\pi_N},\sqrt{\pi_M})$, $K=DHD^{-1}$ and $v=Dr$. The off-diagonal elements of $K$ are $a\sqrt{\pi_N/\pi_M}$ and $b\sqrt{\pi_M/\pi_N}$, which detailed balance makes equal. So $K$ is symmetric. The dwell-time density, start probabilities times evolution times exit rates, becomes

$$f(t)=\frac{v^T\exp(Kt)\,v}{J}=\sum_{i=f,s}\frac{x_i^2}{J}\exp(-\lambda_it),\qquad x_i=u_i\cdot v,$$

with $u_i$ the orthonormal eigenvectors of $K$ and $-\lambda_i$ its eigenvalues. Both $\lambda_i$ are positive, since their sum is positive and their product is $\lambda_f\lambda_s=\det H=e_Ne_M+be_N+ae_M>0$. The weights $w_i=x_i^2/(J\lambda_i)$ cannot be negative.

**Q.** They could still be zero.

**A.** Consider the determinant of the two columns $v$ and $Kv$. In the eigenvector basis it is $x_fx_s(\lambda_f-\lambda_s)$. In the original basis, where $Kv=DHr$, it is

$$\sqrt{\pi_N\pi_M}\,[e_N(Hr)_M-e_M(Hr)_N].$$

With $(Hr)_N=-(a+e_N)e_N+ae_M$ and $(Hr)_M=be_N-(b+e_M)e_M$, the bracket is

$$be_N(e_N-e_M)+e_Ne_M(e_N-e_M)+ae_M(e_N-e_M)=(e_N-e_M)\lambda_f\lambda_s .$$

A change of orthonormal basis can alter only the sign of a determinant. Squaring both forms and dividing by $J^2\lambda_f\lambda_s$,

$$w_fw_s(\lambda_f-\lambda_s)^2=\frac{\pi_N\pi_M(e_N-e_M)^2\lambda_f\lambda_s}{J^2}.$$

For $e_N\ne e_M$ the right side is positive, so both weights are positive and the decay rates differ. Under detailed balance, then, the dwell is biexponential if and only if the exit rates differ. For the chain, $e_N=c$ and $e_M=0$, the right side reduces to $ac$.

**Q.** And without detailed balance?

**A.** A defect driven by a steady current can circulate. Let it run C→N→M→C, with rate $k_1$ for N→M and $k_2$ for M→C. For $k_1=3$ /s and $k_2=1$ /s, solving first for $n$ and then for $m$ gives, with $t$ in seconds,

$$S=\tfrac32\exp(-t)-\tfrac12\exp(-3t).$$

One weight is negative. If both rates equal $k$, then $n=\exp(-kt)$, $m=kt\exp(-kt)$ and $f=k^2t\exp(-kt)$, which is not a sum of two exponentials.

Unequal exits can also hide. If the row $p$ of start probabilities satisfies $pH=-\lambda p$, the mixture of N and M keeps its proportions and $S=\exp(-\lambda t)$. With $a=b=1$ /s, $e_N=3$ /s and $e_M=1$ /s, start probabilities in the ratio $1:(1+\sqrt2)$ do this, with $\lambda=3-\sqrt2$ /s.

**Q.** Suppose I do find two exponentials. Have I found your chain?

**A.** No. Consider a star, N′↔C↔M′, with no direct path between its neutral states. Let N′ and M′ exit at $\lambda_f$ and $\lambda_s$, and let C feed them at $e\,w_f$ and $e\,w_s$. The low dwell has total exit rate $e(w_f+w_s)=e$, as before. The next high dwell is fast with probability $w_f$ and slow with probability $w_s$, whatever came earlier. That is the same sequence of dwells as in the chain. For our numbers the entry rates are 91.9 and 8.1 /s. At one bias and temperature, the two-level record cannot tell chain from star.

Two exponentials show that something beyond the current level affects the exit rate. That hidden variable could also lie in the defect's surroundings.

**Q.** How close is this to a device I could measure?

**A.** Millisecond switching is ordinary for oxide traps, whose times range over many decades. The rates and barriers here are rough illustrative values, and the barriers matter exponentially. For a 50 nm × 50 nm gate, a 5 nm oxide and a trap 1 nm from the silicon, hence $z=4$ nm from the gate, spreading the trapped charge $q$ over the gate area $A$ gives a threshold step $qz/(\varepsilon A)=7.4$ mV, with $\varepsilon$ the oxide permittivity. A transconductance of 10 µS turns that into 74 nA. Real channels conduct unevenly, so a measured step can differ from this uniform-channel estimate, but the dwell-time formulas do not contain the step height.

The rates, however, are constant only at fixed bias. If N and M differ by a dipole of 1 debye along the field, an oxide field of 2 MV/cm changes $a/b$ by a factor of 1.17 from its zero-field value, up or down depending on the sign of the dipole difference. With $c$ fixed, the upward change raises the mean dwell by about 16 %. This estimate uses the average field in the oxide; a Lorentz local field, $(3.9+2)/3=1.97$ times larger, would make the factor 1.37. The dipole is not the main bias effect. The same field drops 0.2 V across the 1 nm between silicon and trap, which shifts the charged state C by 0.2 eV relative to N and changes $e/c$ by a factor of about 2300. A change of 21 mV in the oxide voltage alone alters $e/c$ by the same factor of 1.17. The values of $c$ and $e$ used above therefore belong to one bias only.

**Q.** Would that dipole also spoil the equal currents?

**A.** Slightly. It separates the two high levels by 0.39 nA, hidden under an assumed noise of 5 nA per sample. With samples every 0.1 ms and white noise, however, averaging over a stay in M of the mean length, 585 ms, leaves an error of 0.065 nA. The split could then be resolved, provided the N level is known as well. Low-frequency noise would make this harder. It is worth averaging the long and short high dwells separately before calling their currents equal.

**Q.** What else would move the result?

**A.** A direct M→C path of 0.1 /s, with its reverse set by detailed balance, raises both the slow rate and the slow weight by about 6 %. A drift of 0.1 K changes $a$ and $b$ by about 1 % each, in the same direction. At fixed $c$ the slow rate moves by 0.9 % and the mean dwell by less than 0.1 %. If $c$ is activated with the same attempt rate, it moves by 0.8 % as well. At 0.1 ms sampling, 2 % of high dwells and 1 % of low dwells are shorter than one interval and may be missed; a missed low dwell joins two high ones.

The length of the record matters more than these. In 100 s you expect 1517 high dwells, of which 121 visit M. That is enough to reject a single exponential here, but it limits how well the slow part can be measured: a mean taken over 121 exponentially distributed times has a relative standard error of $1/\sqrt{121}$, or 9 %. Plot the logarithm of the fraction of high dwells longer than $t$: one exponential gives a straight line, while this defect gives a steep fall followed by a shallow one. The remaining values are in the numerical output.

## Table of computed values

```
Temperature 300 K, kT = 25.85 meV
Barriers N->M 0.70 eV, M->N 0.76 eV; attempt 1e+13 /s
Rate a (N->M) = 17.40 /s, rate b (M->N) = 1.708 /s
Capture c = 200 /s, emission e = 100 /s
Sum of decay rates a+b+c = 219.11 /s; product b*c = 341.7 /s^2
Fast decay rate = 217.54 /s, time = 4.60 ms, weight = 0.9188
Slow decay rate = 1.5706 /s, time = 636.7 ms, weight = 0.0812
Mean stay in M per visit = 585.4 ms
Mean high dwell = 55.92 ms; by quadrature 55.92 ms
Mean low dwell = 10.00 ms
CV^2 of high dwell = 20.06; by quadrature 20.06
Two-state reading of capture rate, 1/mean = 17.88 /s
True c divided by that reading = 11.18
Trap-level shift kT ln(1+a/b) = 62.4 meV
Dwells over 10 ms: biexponential 18.43 %, single 83.63 %, simulated 18.58 %
Dwells over 300 ms: biexponential 5.07 %, single 0.47 %, simulated 5.03 %
Exit within 5 ms, fresh dwell: 60.98 %, simulated 60.91 %
Exit within 5 ms, age 50 ms: 0.80 %, simulated 0.82 %
Simulated high dwells: 184127; KS chance limit 0.0054
KS distance: biexponential 0.0017, single exponential 0.6586
KS distance of low dwells from one exponential: 0.0014
Correlation of successive high dwells: 0.0033
Star defect: entry rates 91.88 and 8.12 /s, exits 217.54 and 1.5706 /s
Driven cycle (rates 3 then 1 /s): weights -0.50 (fast), 1.50 (slow)
Gate 50 nm x 50 nm, oxide 5 nm, trap depth 1 nm, gm 10 uS
Threshold step = 7.42 mV, current step = 74.2 nA
N-M current split for 1 debye = 0.386 nA; noise per sample 5.0 nA rms
White-noise error of the mean over one M stay = 0.065 nA
Oxide voltage 1.0 V, field = 2.0 MV/cm
Dipole energy in field = 4.16 meV, factor on a/b = 1.175
Direct path M->C 0.10 /s, C->M 0.509 /s (detailed balance)
  slow rate becomes 1.6705 /s, slow weight 0.0859
Drift of 0.1 K: a changes 0.91 %, b changes 0.98 %
Sampling 0.1 ms: shorter high dwells 1.98 %, low 1.00 %
Record 100 s: 1517 high dwells expected
Chance that a stay in N ends in M = 8.00 %
Dwells that visit M in the record = 121, counting error 9.1 %
```
